\section*{Relative stability of structure types in the Born model: NaCl in B1 versus B2}

\subsection*{Premises and notation}

A binary crystal of ions with charges $\pm e$ is static, at zero pressure and zero temperature. Its energy per ion pair, relative to separated ions, is
\begin{equation}
U(r)=-\frac{Mk}{r}+\frac{zb}{r^{n}},\qquad k=\frac{e^{2}}{4\pi\varepsilon_0},\quad b>0,\quad n>1 .
\end{equation}
Here $r$ is the nearest-neighbour distance, $M$ the Madelung constant referred to $r$, and $z$ the coordination number. Each nearest-neighbour contact contributes $b/r^n$, and all structures share the same $b$ and $n$. The equilibrium values are $r_0$ and $U_0$.

Index 1 marks the structure with lower coordination and index 2 the one with higher coordination. The comparison uses
\begin{equation}
\mu=\ln\frac{M_2}{M_1},\quad \zeta=\ln\frac{z_2}{z_1}>0,\quad \Delta=\zeta-\mu,\quad \nu=n-1,\quad Q=\frac{|U_{0,2}|}{|U_{0,1}|}.
\end{equation}
Structure 2 is the more stable one when $Q>1$. The structure types are B3 (zinc blende, $z=4$), B1 (NaCl type, $z=6$) and B2 (CsCl type, $z=8$).

\subsection*{Results}

\textbf{Scaling.} At equilibrium
\begin{equation}
r_0=\left(\frac{nzb}{Mk}\right)^{1/(n-1)},\qquad
U_0=-\frac{Mk}{r_0}\left(1-\frac1n\right).
\end{equation}
At fixed $k$, $b$ and $n$ this gives $r_0\propto(z/M)^{1/(n-1)}$ and $|U_0|\propto(M^n/z)^{1/(n-1)}$.

\textbf{Stability.} The energy ratio obeys
\begin{equation}
\ln Q=\frac{n\mu-\zeta}{n-1}=\mu-\frac{\Delta}{\nu}.
\end{equation}
For $\mu>0$ and $\Delta>0$, higher coordination wins when
\begin{equation}
n>n^{*}=\frac{\ln(z_2/z_1)}{\ln(M_2/M_1)} .
\end{equation}
For $\mu\le0$ structure 1 wins at every $n>1$. For $\Delta\le0$ structure 2 wins at every $n>1$.

\textbf{Crossovers.} B2 lies below B1 for $n>33.4$, and B1 lies below B3 for $n>6.27$. Among these three types, B1 has the lowest energy between the two values, B3 below the window and B2 above it.

\textbf{NaCl.} The exponent fitted to the lattice constant and elastic constants is $n=8.13$, inside the B1 window. The model places B2 above B1 by 0.235 eV per ion pair.

\subsection*{Dimensional analysis}

The constant $k$ has the dimension energy times length, and $b$ has energy times length$^{\,n}$. They form one length and one energy,
\begin{equation}
\ell=\left(\frac{b}{k}\right)^{1/(n-1)},\qquad \epsilon=\frac{k}{\ell}.
\end{equation}
Hence $r_0/\ell$ and $U_0/\epsilon$ are functions of $n$, $M$ and $z$ alone:
\begin{equation}
\frac{r_0}{\ell}=\left(\frac{nz}{M}\right)^{1/(n-1)},\qquad
\frac{|U_0|}{\epsilon}=M\left(1-\frac1n\right)\left(\frac{M}{nz}\right)^{1/(n-1)} .
\end{equation}
Since $\ell$ and $\epsilon$ are common to both structures, $Q$ contains neither $k$ nor $b$. A weak repulsion, $b\to0$, gives $r_0\to0$ and $|U_0|\to\infty$; a strong one, $b\to\infty$, gives the reverse. Both limits follow the pure powers $r_0\propto b^{1/\nu}$ and $|U_0|\propto b^{-1/\nu}$, without corrections, and neither changes the order of the structures.

\subsection*{Proof of the scaling and stability laws}

The condition $U'(r_0)=0$ reads $Mk/r_0^2=nzb/r_0^{n+1}$, which gives $r_0$. It also gives $zb/r_0^n=Mk/(nr_0)$, and insertion into $U$ gives $U_0$. The stationary point is a minimum because
\begin{equation}
U''(r_0)=\frac{(n-1)Mk}{r_0^{3}}>0 .
\end{equation}
For two structures the common factors cancel:
\begin{equation}
\frac{r_{0,2}}{r_{0,1}}=\left(\frac{z_2M_1}{z_1M_2}\right)^{1/\nu}=e^{\Delta/\nu},\qquad
Q=\frac{M_2}{M_1}\,\frac{r_{0,1}}{r_{0,2}}=e^{\mu-\Delta/\nu}.
\end{equation}
The sign of $\ln Q$ is that of $n\mu-\zeta$, which proves the criterion. If $\mu\le0$, then $n\mu-\zeta<0$. If $\Delta\le0$, then $\mu\ge\zeta>0$ and $n\mu-\zeta\ge(n-1)\zeta>0$.

\subsection*{Madelung constants}

Define, for $t>0$ and with sums over all integers $j$,
\begin{equation}
\theta_2=\sum_j e^{-\pi t(j+1/2)^2},\quad
\theta_3=\sum_j e^{-\pi tj^2},\quad
\theta_4=\sum_j(-1)^je^{-\pi tj^2}.
\end{equation}
The identity $1/R=\int_0^\infty t^{-1/2}e^{-\pi R^2t}\,dt$ turns the electrostatic sums into integrals. The ions are summed before $t$ is integrated, which fixes the order of the conditionally convergent sums. With $r=1$ in B1 and cube edge 1 in B2,
\begin{align}
M_{\mathrm{B1}}&=\int_0^\infty\frac{1-\theta_4^3}{\sqrt t}\,dt,\\
M_{\mathrm{B2}}&=\frac{\sqrt3}{2}\int_0^\infty\frac{1+\theta_2^3-\theta_3^3}{\sqrt t}\,dt .
\end{align}
Poisson summation gives $\theta_3(t)=t^{-1/2}\theta_3(1/t)$, and $\theta_2(t)=t^{-1/2}\theta_4(1/t)$ together with its converse. Mapping the interval $0<t<1$ to $t>1$ yields
\begin{align}
M_{\mathrm{B1}}&=2+\int_1^\infty\left[\frac{1-\theta_4^3}{\sqrt t}-\theta_2^3\right]dt,\\
M_{\mathrm{B2}}&=\frac{\sqrt3}{2}\left\{2+\int_1^\infty\left[\frac{1+\theta_2^3-\theta_3^3}{\sqrt t}+\theta_4^3-\theta_3^3\right]dt\right\}.
\end{align}

For B3 with cube edge $2s$, the like ions form half of a simple cubic lattice of spacing $s$. Their potential at an ion is half the sum of the uniform and the alternating simple cubic potentials. The unlike ions occupy half of the body centres of that lattice. Inversion maps this half onto the other, so each half gives the same potential at the origin. The total is half the B1 potential at spacing $s$ plus half the B2 potential at edge $s$. With $r=\sqrt3\,s/2$,
\begin{equation}
M_{\mathrm{B3}}=\frac{\sqrt3}{4}M_{\mathrm{B1}}+\frac12M_{\mathrm{B2}} .
\end{equation}
The values are $M_{\mathrm{B3}}=1.638055$, $M_{\mathrm{B1}}=1.747565$ and $M_{\mathrm{B2}}=1.762675$.

\subsection*{Regimes of the repulsion exponent}

Take $0<\mu\ll1$ and $\Delta>0$. The law $Q=e^{\mu-\Delta/\nu}$ has two scales of $\nu$. At $\nu=\Delta$ the repulsive part of the exponent equals one. At $\nu=\Delta/\mu=n^*-1$ it balances the electrostatic part. For B1 and B2, $\mu=0.00861$ and $\Delta=0.279$, so the scales are $\nu=0.279$ and $\nu=32.4$.

\textbf{Soft repulsion, $\nu\ll\Delta$.} Here
\begin{equation}
1-Q=1-e^{\mu}e^{-\Delta/\nu},
\end{equation}
and the correction to one vanishes faster than any power of $\nu$. At fixed $r_{0,1}$ the energy itself tends to zero,
\begin{equation}
|U_{0,1}|=\frac{M_1k}{r_{0,1}}\left(\nu-\nu^2+O(\nu^3)\right),
\end{equation}
because $1-1/n=\nu/(1+\nu)$.

\textbf{Intermediate repulsion, $\Delta\ll\nu\ll\Delta/\mu$.} Both parts of the exponent are small, and expansion of the exponential gives
\begin{equation}
1-Q=\frac{\Delta}{\nu}-\mu-\frac{\Delta^2}{2\nu^2}+\dots
\end{equation}
The leading term favours lower coordination. The two corrections are equal at $\nu=\Delta/\sqrt{2\mu}$, which is 2.13 for B1 and B2; above it the electrostatic correction is the larger.

\textbf{Hard repulsion, $\nu\gg\Delta/\mu$.} Expansion in $1/\nu$ gives
\begin{equation}
Q=\frac{M_2}{M_1}\left(1-\frac{\Delta}{\nu}+O(\nu^{-2})\right),\qquad
\frac{r_{0,2}}{r_{0,1}}=1+\frac{\Delta}{\nu}+O(\nu^{-2}).
\end{equation}
The distances become equal and the Madelung constants decide. Since $\Delta>0$, $Q$ stays below $M_2/M_1$ at finite $n$. The advantage of B2 over B1 is therefore less than 0.865\% of $|U_{0,1}|$.

\textbf{Near the crossover.} With $x=n-n^*$ and $|x|\ll n^*-1$,
\begin{equation}
\ln Q=\frac{\mu x}{n^*-1+x}=\frac{\mu^2}{\Delta}x\left(1-\frac{\mu x}{\Delta}+\dots\right).
\end{equation}

\subsection*{Regimes of the structural parameters}

At fixed $n$, the parameters enter through $n\mu$ and $\zeta$. For positive $\mu$ and $\zeta$ the limits follow from $\ln Q=(n\mu-\zeta)/\nu$:

\begin{center}
\begin{tabular}{lll}
Limit & Leading form & Correction factor\\ \hline
$\mu\to0$ & $Q=e^{-\zeta/\nu}$ & $1+n\mu/\nu$\\
$\zeta\to0$ & $Q=e^{n\mu/\nu}$ & $1-\zeta/\nu$\\
$n\mu\gg\zeta$ & $\ln Q=n\mu/\nu$ & $1-\zeta/(n\mu)$\\
$\zeta\gg n\mu$ & $\ln Q=-\zeta/\nu$ & $1-n\mu/\zeta$
\end{tabular}
\end{center}

The first two factors are correct to first order in the small parameter; the last two are complete. The regimes meet at $n\mu=\zeta$.

\textbf{Sensitivity.} Differentiation of $n^*=\zeta/\mu$ at fixed $\zeta$ gives
\begin{equation}
\frac{dn^*}{n^*}=-\frac1\mu\left(\frac{dM_2}{M_2}-\frac{dM_1}{M_1}\right).
\end{equation}
For B1 and B2 the factor $1/\mu$ is 116. Madelung constants rounded to two decimals move the crossover from 33.4 to 50.5.

\textbf{Unequal contact strengths.} If the structures have strengths $b_1$ and $b_2$ but the same $n$, the product $zb$ replaces $z$, so $\zeta$ becomes $\zeta+\ln(b_2/b_1)$. Structure 2 then wins for
\begin{equation}
\frac{b_2}{b_1}<\frac{z_1}{z_2}\left(\frac{M_2}{M_1}\right)^n .
\end{equation}

\subsection*{Numbers for NaCl}

The compiled lattice constant at 300 K is $a=5.64$ \AA{} (Wikipedia), so $r_0=a/2=2.82$ \AA{} in B1. The compiled elastic constants at 300 K are $C_{11}=49.5$ GPa and $C_{12}=13.11$ GPa (X. Wang et al. 2016). The fit identifies these data with static-lattice values. For a cubic crystal the bulk modulus is
\begin{equation}
B=\frac{C_{11}+2C_{12}}3=25.2\ \mathrm{GPa}.
\end{equation}
The B1 volume per ion pair is $V=2r^3$. At zero pressure $B=V\,d^2U/dV^2=U''(r_0)/(18r_0)$, hence
\begin{equation}
B=\frac{(n-1)M_{\mathrm{B1}}k}{18r_0^4},\qquad
n=1+\frac{18Br_0^4}{M_{\mathrm{B1}}k}=8.13.
\end{equation}
The natural scales are $\ell=1.77$ \AA{} and $\epsilon=8.15$ eV. The same $b$ and $n$ in all three structures give:

\begin{center}
\begin{tabular}{lccc}
Structure & $z$ & $r_0$ (\AA) & $|U_0|$ (eV per ion pair)\\ \hline
B3 & 4 & 2.69 & 7.694\\
B1 & 6 & 2.82 & 7.825\\
B2 & 8 & 2.93 & 7.590
\end{tabular}
\end{center}

With $\nu=7.13$, NaCl lies between the two scales of the B1--B2 comparison. The leading intermediate form gives $1-Q=0.0392$, the two corrections change it to 0.0298, and the full expression gives 0.0301. At this $n$, B2 reaches the energy of B1 if its contact strength is 0.804 times that of B1.

The crossovers can also be stated as bulk moduli. For a B1 crystal with the NaCl spacing, the exponents $n^*$ correspond to $B=18.6$ GPa for B3--B1 and $B=115$ GPa for B1--B2. The compiled elastic constants place NaCl between them, so the model selects B1.